\section*{Bright and dark excitons of two parallel chromophores}

\section{Definitions and conventions}

Two identical chromophores, 1 and 2, each have a ground state $g$ and one excited state $e$, separated by the energy $E_0$. The states are real, and their phases are chosen so that both transition dipoles are the same vector,
\begin{equation}
\boldsymbol\mu=\langle e|\mathbf d_1|g\rangle=\langle e|\mathbf d_2|g\rangle ,
\end{equation}
where $\mathbf d_m$ is the dipole operator of chromophore $m$. The vector $\mathbf R$ runs from centre 1 to centre 2, and $\theta$ is the angle between $\boldsymbol\mu$ and $\mathbf R$, folded into the range $0$ to $90^\circ$. The medium between the chromophores has refractive index $n$. Its screening is taken as a factor $1/n^2$ in the coupling, with $\mu$ understood as the effective dipole in the medium. SI formulas are used, with energies in eV and lengths in nm.

In $|eg\rangle$ the first chromophore is excited, in $|ge\rangle$ the second. The symmetric and antisymmetric excitons are
\begin{equation}
|S\rangle=\frac{|eg\rangle+|ge\rangle}{\sqrt2},\qquad
|A\rangle=\frac{|eg\rangle-|ge\rangle}{\sqrt2}.
\end{equation}
Exchange of the two chromophores is assumed to be a symmetry, and $R$ is much smaller than the wavelength. The result to be derived is that $S$ carries all the absorption of this transition and that, to first order in the coupling of point dipoles, it is shifted by
\begin{equation}
J=\frac{\mu^2(1-3\cos^2\theta)}{4\pi\varepsilon_0 n^2R^3}. \label{J}
\end{equation}
The shift is to the blue for $\theta>\arccos(1/\sqrt3)=54.7356^\circ$ and to the red for smaller angles. It is counted from the common centre of the two excitons, $E_0+D$, where $D$ is the change of excitation energy that a neighbour causes without any transfer of the excitation. The isolated chromophore is the right reference if $D$ is negligible.

\section{First derivation: exciton states}

\subsection{The coupling}

The element $J=\langle eg|V|ge\rangle$ of the Coulomb interaction $V$ takes the excitation from one chromophore to the other. If the orbitals of the two do not overlap, electron exchange between them drops out. What remains is the electrostatic energy of two transition charge densities,
\begin{equation}
J=\frac{1}{4\pi\varepsilon_0n^2}\int\!\!\int
\frac{\rho(\mathbf r)\rho(\mathbf r')}{|\mathbf R+\mathbf r'-\mathbf r|}\,d^3r\,d^3r' ,
\end{equation}
with $\mathbf r$ and $\mathbf r'$ measured from their own centres. The chromophores are taken as parallel copies, so both have the same transition density $\rho$. Since $g$ and $e$ are orthogonal, $\int\rho\,d^3r=0$; the first moment is $\int\mathbf r\rho\,d^3r=\boldsymbol\mu$. With $\mathbf u=\mathbf r'-\mathbf r$ small compared with $\mathbf R$,
\begin{equation}
\frac1{|\mathbf R+\mathbf u|}=\frac1R-\frac{\mathbf R\cdot\mathbf u}{R^3}
+\frac{3(\mathbf R\cdot\mathbf u)^2-R^2u^2}{2R^5}+\dots
\end{equation}
A term that lacks $\mathbf r$ or $\mathbf r'$ integrates to zero, because the total transition charge vanishes. The first two terms are of this kind. In the third, the mixed parts are $(\mathbf R\cdot\mathbf u)^2\to-2(\mathbf R\cdot\mathbf r)(\mathbf R\cdot\mathbf r')$ and $u^2\to-2\,\mathbf r\cdot\mathbf r'$. Hence
\begin{equation}
J=\frac{1}{4\pi\varepsilon_0n^2}\,
\frac{R^2\mu^2-3(\mathbf R\cdot\boldsymbol\mu)^2}{R^5},
\end{equation}
which is Eq.~(\ref{J}), because $\mathbf R\cdot\boldsymbol\mu=R\mu\cos\theta$.

The sign has a simple electrostatic meaning. Side by side, parallel dipoles have like charges next to each other and their energy is positive. In line, the head of one faces the tail of the other and the energy is negative. The change of sign is at $\cos^2\theta=1/3$.

\subsection{Energies and intensities}

By exchange symmetry both localized states have the same energy $E_0+D$ above the ground state. In the basis $|eg\rangle,|ge\rangle$,
\begin{equation}
H=\begin{pmatrix}E_0+D&J\\J&E_0+D\end{pmatrix},\qquad
\begin{aligned}
H|S\rangle&=(E_0+D+J)|S\rangle,\\ H|A\rangle&=(E_0+D-J)|A\rangle .
\end{aligned}
\end{equation}
Light acts through $\mathbf d=\mathbf d_1+\mathbf d_2$. Each localized state is reached from $|gg\rangle$ with amplitude $\boldsymbol\mu$, so
\begin{equation}
\langle S|\mathbf d|gg\rangle=\frac{\boldsymbol\mu+\boldsymbol\mu}{\sqrt2}=\sqrt2\,\boldsymbol\mu,
\qquad
\langle A|\mathbf d|gg\rangle=\frac{\boldsymbol\mu-\boldsymbol\mu}{\sqrt2}=0 .
\end{equation}
The dipole strength of $S$ is $2\mu^2$, the sum for two separate chromophores, and $A$ is dark.

The name ``symmetric'' depends on the phase convention. If the phase of $e$ on chromophore 2 is reversed, its transition dipole becomes $-\boldsymbol\mu$ and the coupling becomes $J'=-J$. The bright combination is then the one with the minus sign, at $E_0+D-J'=E_0+D+J$. The bright energy is unchanged.

\subsection{The coupling left out so far}

The same interaction also joins $|gg\rangle$ to $|ee\rangle$. Set $D=0$ and let this element be $J$ too, as it is for real transition densities. The even states have the matrix
\begin{equation}
\begin{pmatrix}0&J\\J&2E_0\end{pmatrix},\qquad
E_\pm=E_0\pm W_0,\quad W_0=\sqrt{E_0^2+J^2}.
\end{equation}
The state $S$ stays at $E_0+J$, so its excitation energy from the lowered ground state is
\begin{equation}
E_S=E_0+J-(E_0-W_0)=W_0+J\simeq E_0+J+\frac{J^2}{2E_0}. \label{full}
\end{equation}
The sign rule survives: for $J<0$ the inequality $W_0<E_0+|J|$ gives $E_S<E_0$, and for $J>0$ plainly $E_S>E_0$.

The ground state is $\cos\varphi|gg\rangle-\sin\varphi|ee\rangle$ with $\tan2\varphi=J/E_0$, thus $\sin2\varphi=J/W_0$. Both components reach $S$ with amplitude $\sqrt2\,\boldsymbol\mu$ and $A$ with amplitude zero. The strength of $S$ is therefore
\begin{equation}
2\mu^2(\cos\varphi-\sin\varphi)^2=2\mu^2\left(1-\frac J{W_0}\right).
\end{equation}
Oscillator strength is proportional to energy times dipole strength. With $f_0$ for one chromophore,
\begin{equation}
\frac{f_S}{2f_0}=\frac{(W_0+J)(W_0-J)}{E_0W_0}=\frac{E_0}{W_0},
\end{equation}
because $W_0^2-J^2=E_0^2$. The loss is of second order in $J/E_0$.

\section{Second derivation: two driven dipoles}

Now let each chromophore be a classical oscillator with induced dipole $p_m$ along the direction of $\boldsymbol\mu$ and frequency $\omega_0=E_0/\hbar$. In a field $F_m$ along that direction,
\begin{equation}
\ddot p_m+\omega_0^2p_m=KF_m,\qquad K=\frac{2\omega_0\mu^2}{\hbar}. \label{osc}
\end{equation}
The constant $K$ is fixed by the linear polarizability of the quantum transition, $2\omega_0\mu^2/[\hbar(\omega_0^2-\omega^2)]$, which Eq.~(\ref{osc}) then reproduces.

The field on chromophore 1 is the light field $F$ plus the near field of dipole 2. The component of that near field along $\boldsymbol\mu$ is
\begin{equation}
\frac{(3\cos^2\theta-1)\,p_2}{4\pi\varepsilon_0n^2R^3}=-\frac{J}{\mu^2}\,p_2 ,
\end{equation}
and likewise with the labels exchanged. Since $KJ/\mu^2=2\omega_0J/\hbar$,
\begin{align}
\ddot p_1+\omega_0^2p_1+\frac{2\omega_0J}{\hbar}p_2&=KF,\\
\ddot p_2+\omega_0^2p_2+\frac{2\omega_0J}{\hbar}p_1&=KF .
\end{align}
Both see the same $F$ because $R$ is much smaller than the wavelength. The sum and difference $P_\pm=p_1\pm p_2$ obey
\begin{align}
\ddot P_++\Omega_+^2P_+&=2KF,\\
\ddot P_-+\Omega_-^2P_-&=0,\qquad
\Omega_\pm^2=\omega_0^2\pm\frac{2\omega_0J}{\hbar}.
\end{align}
The difference mode is not driven and absorbs nothing. The sum mode resonates at
\begin{equation}
\hbar\Omega_+=\sqrt{E_0^2+2E_0J}\simeq E_0+J-\frac{J^2}{2E_0}. \label{class}
\end{equation}
To first order this is the energy of $S$ with $D=0$.

For the intensity, add a weak damping $\gamma\dot P_+$ and let $F$ vary as $e^{-i\omega t}$. The absorbed power is proportional to
\begin{equation}
\omega\,\mathrm{Im}\,\frac{2K}{\Omega_+^2-\omega^2-i\gamma\omega}
\;\to\;2K\omega\,\frac{\pi}{2\Omega_+}\,\delta(\omega-\Omega_+),
\end{equation}
whose integral over positive frequencies is $\pi K$. One chromophore alone has $K$ in place of $2K$ and gives $\pi K/2$. The sum mode thus carries the full absorption of two chromophores, wherever it lies.

In this picture the shift is a change of restoring force. Side by side, the neighbour's field opposes the dipole and stiffens the oscillation. In line, it supports the dipole and softens it.

\section{What each derivation assumes}

Both derivations use point dipoles, equal transition energies, parallel orientation and instantaneous near fields. They agree in which mode absorbs and in the shift to first order in $J$.

The first assumes two-level chromophores and needs a phase convention for the excited states. It admits the shift $D$ as a diagonal element. The second assumes linear, harmonic response and speaks of induced dipoles alone, so no phase convention enters; $D$ would have to be put into $\omega_0$ by hand.

At second order they differ: Eq.~(\ref{full}) has $+J^2/2E_0$ and Eq.~(\ref{class}) has $-J^2/2E_0$. The quantized oscillators show why. Their ground-state energy changes by $\tfrac12\hbar(\Omega_++\Omega_-)-E_0\simeq-J^2/2E_0$, as in the two-level model. Adding $\hbar\Omega_+$ puts the one-quantum level at $E_0+J-J^2/E_0$, whereas the two-level state $S$ stays at $E_0+J$. The difference comes from the levels above the first excitation, which oscillators have and two-level chromophores lack.

\section{Example: dye pairs in a film for 248 nm lithography}

Take two anthracene-type dye groups with illustrative parameters: band centre 250 nm ($E_0=4.9594$ eV), $\mu=8.0$ D $=0.1666\,e\,$nm, and $n=1.70$. They lie face to face with gap $h=0.70$ nm, and one may slip by $s$ along the dipole direction. Then $R^2=h^2+s^2$ and $\cos^2\theta=s^2/R^2$, so that
\begin{equation}
J=\frac{\mu^2}{4\pi\varepsilon_0n^2}\,\frac{h^2-2s^2}{(h^2+s^2)^{5/2}} .
\end{equation}
The sign changes at $s=h/\sqrt2=0.495$ nm. With $e^2/4\pi\varepsilon_0=1.440$ eV\,nm, the stacked pair ($s=0$) and the pair slipped by 1.00 nm ($R=1.2207$ nm, $\theta=34.99^\circ$) have
\begin{align}
J_{\rm stacked}&=\frac{1.440\times0.1666^2}{1.70^2\times0.700^3}\ \text{eV}=+40.3\ \text{meV},\\
J_{\rm slipped}&=\frac{1.440\times0.1666^2\,(1-3\cos^2 34.99^\circ)}{1.70^2\times1.2207^3}\ \text{eV}=-7.7\ \text{meV}.
\end{align}
With $D=0$ the bright bands lie at 247.98 nm and 250.39 nm, shifts of $-2.02$ and $+0.39$ nm. If a Gaussian band of 300 meV full width at half maximum moves rigidly, absorption at 248 nm changes by $+5.1\%$ and $-2.1\%$ relative to uncoupled chromophores. In this rigid picture the stacked pair gains because its band centre moves almost onto the exposure wavelength. The picture applies if the broadening shifts both chromophores of a pair together. If the same width came from independent Gaussian site energies, the band would also change shape, and both changes at 248 nm would be about twice as large. If most of the width is vibronic, the figures move further. The mode used below (170 meV, Huang--Rhys factor 0.50), with each line broadened so that the total variance stays the same, gives about $+19\%$ and $+0.6\%$, and the result depends strongly on the width of the single lines. These percentages are therefore properties of the assumed line shape, not of $J$ alone.

The second-order term $J^2/2E_0$ is 0.164 meV for the stacked pair, so the choice between the two derivations is immaterial here. The dipole strength of $S$ is 1.984 times that of one chromophore instead of 2, while the oscillator strength stays within 0.004\% of $2f_0$.

\section{Where the result bends or fails}

\subsection{Finite length of the dipole}

Replace each point dipole by charges $\pm\mu/\ell$ a distance $\ell$ apart. Two like pairs are at distance $R$, and the unlike pairs are displaced by $s\pm\ell$:
\begin{equation}
J_\ell=\frac{\mu^2}{4\pi\varepsilon_0n^2\ell^2}
\left[\frac2R-\frac1{\sqrt{h^2+(s+\ell)^2}}-\frac1{\sqrt{h^2+(s-\ell)^2}}\right].
\end{equation}
For $\ell=0.002$ nm, this coupling with the four-state Hamiltonian puts zero shift at $54.7355^\circ$ when $R$ is held at 0.70 nm, in agreement with the point-dipole angle. For $\ell=0.50$ nm, an illustrative length, the stacked coupling falls from 40.3 to 29.4 meV and the slipped one changes from $-7.7$ to $-7.1$ meV. At fixed gap 0.70 nm the critical angle moves to $50.1^\circ$. Between this angle and $54.7^\circ$ the extended pair shifts blue where the point-dipole rule says red. A transition density spread over the whole anthracene core can act as a longer dipole, and both corrections then grow: $\ell=0.70$ nm would lower the stacked coupling to about 24 meV.

\subsection{Unequal sites and the centroid rule}

Let the site energies differ by $\delta$. Measured from their mean, $H$ has diagonal elements $\pm\delta/2$ and off-diagonal elements $J$, with eigenvalues $\pm W$, $W=\sqrt{J^2+\delta^2/4}$. Light still prepares $S$, so the two lines have shares $w_\pm$ equal to the squared overlaps of the eigenstates with $S$. These satisfy
\begin{equation}
w_++w_-=1,\qquad W(w_+-w_-)=\langle S|H|S\rangle=J ,
\end{equation}
which gives $w_\pm=\tfrac12(1\pm J/W)$. For $\delta=50$ meV the main line keeps 92.5\% in the stacked pair but 64.7\% in the slipped one. ``All absorption in one exciton'' has then failed, but the share-weighted mean energy still moves by $J$.

The same holds with vibrations if $\mu$ and $J$ do not depend on the nuclear positions. From the vibrational ground state light prepares $|S\rangle|0\rangle$. The mean absorption energy is the expectation value of $H$ in that state: the vertical energy $E_0$ of one chromophore plus $J$.

A single vibronic line need not move by $J$. Take one mode per chromophore, with quantum 170 meV and Huang--Rhys factor $0.50$. The vibrational ground functions of $g$ and $e$ overlap by $e^{-0.50/2}$, and transfer of the excitation involves two such overlaps. The first-order shift of the origin line is thus $Je^{-0.50}$, or $+24.4$ and $-4.7$ meV. Diagonalization gives $+18.8$ and $-4.8$ meV. Both lie lower, as the variational principle requires for the lowest level of its exchange symmetry.

\subsection{Orientation and optical phase}

If the dipoles make an angle $\alpha$, the strength of $A$ is $|\boldsymbol\mu_1-\boldsymbol\mu_2|^2/2=\mu^2(1-\cos\alpha)$. Its share of the total $2\mu^2$, summed over polarizations, is $\sin^2(\alpha/2)$, or 3.0\% at $20^\circ$. Light travelling along $\mathbf R$ reaches the second chromophore with phase $kR$, $k=2\pi n/\lambda$. The amplitude of $A$ is then proportional to $(1-e^{ikR})/\sqrt2$ and its share is $\sin^2(kR/2)$, or 0.022\% for the stacked pair.

\subsection{The real film}

Anthracene-type groups do serve as absorbers at 248 nm, but the numbers above describe a model pair. A film contains many gaps, slips and angles. If parallel pairs at fixed $R$ had all directions of $\mathbf R$ equally likely, the mean of $\cos^2\theta$ would be $1/3$ and the mean point-dipole shift would vanish. A net shift from this coupling therefore needs preferred packing, whereas the dispersion part of $D$, which in the London picture has the same sign for every direction if the polarizability rises along every axis on excitation, does not average out in this way. Both values of $J$ are also far below the assumed bandwidth, so separate exciton lines would not be resolved. What $J$ predicts is the shift of the centroid; the band maximum can move by a different amount if the band changes shape.

Three uncertainties are large. The dipole enters squared, so a dye with 10 D, which is plausible for a strong anthracene band, would have $J$ larger by a factor of 1.56. If 8 D is a vacuum value and the Lorentz cavity factor $(n^2+2)/3$ is applied to each dipole, $J$ is multiplied by 2.66, which would make the stacked value about 107 meV. The third is $D$. A London estimate in vacuum, $D=-\tfrac34I\alpha_g\Delta\alpha/R^6$, with $I=7.0$ eV, polarizability volume $\alpha_g=0.025$ nm$^3$ and a rise $\Delta\alpha=0.015$ nm$^3$ on excitation, gives $-16.7$ meV for the stacked pair and $-0.6$ meV for the slipped one. This treats the polarizabilities as isotropic. For a flat molecule with the same mean values, illustrative principal values $0.038$, $0.025$ and $0.012$ nm$^3$ and a rise mainly in the plane, the stacked value is nearer $-12$ meV. Measured from the isolated chromophore, the stacked shift would fall from $+40.3$ to $+23.6$ meV, or to about $+12.7$ meV with extended dipoles of length $\ell=0.50$ nm, both with the isotropic $D$. In a film the neighbour replaces other polarizable matter, so the differential $D$ is probably smaller; this is a conjecture. Near the critical angle, where $J$ is small, $D$ can decide the sign of the shift from the isolated chromophore. The remaining figures are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
band centre: 250.0 nm = 4.9594 eV
transition dipole: 8.0 D = 0.1666 e nm
monomer oscillator strength: 1.20
refractive index: 1.70; face gap: 0.70 nm
critical angle, formula: 54.7356 deg
critical angle, charges + diagonalization: 54.7355 deg
slip of zero coupling, point dipoles: 0.4950 nm
extended dipole length: 0.50 nm
slip of zero coupling, extended: 0.5847 nm
critical angle, extended: 50.13 deg
site-energy difference: 50 meV
vibrational quantum: 170 meV
Huang-Rhys factor: 0.50
band full width at half maximum: 300 meV
London inputs: 7.0 eV, 0.025 nm^3, rise 0.015 nm^3
A share at 20 deg misalignment: 3.02 %
A share from optical phase, stacked: 0.022 %
local-field factor multiplying J: 2.66
[stacked] slip 0.00 nm, R 0.7000 nm, theta 90.00 deg
[stacked] J: +40.30 meV
[stacked] energies S, A: 4.9997, 4.9191 eV
[stacked] bright band: 247.98 nm, moved -2.02 nm
[stacked] absorption change at 248 nm: +5.1 %
[stacked] J with extended dipoles: +29.42 meV
[stacked] extra shift from gg-ee coupling: 0.164 meV
[stacked] S dipole strength / monomer: 1.9837
[stacked] pair oscillator strength / 2 f0: 0.999967
[stacked] main-line share with unequal sites: 92.5 %
[stacked] vibronic origin shift: +18.77 meV
[stacked] London estimate of D: -16.73 meV
[stacked] J + D: +23.56 meV
[slipped] slip 1.00 nm, R 1.2207 nm, theta 34.99 deg
[slipped] J: -7.70 meV
[slipped] energies S, A: 4.9517, 4.9671 eV
[slipped] bright band: 250.39 nm, moved +0.39 nm
[slipped] absorption change at 248 nm: -2.1 %
[slipped] J with extended dipoles: -7.08 meV
[slipped] extra shift from gg-ee coupling: 0.006 meV
[slipped] S dipole strength / monomer: 2.0031
[slipped] pair oscillator strength / 2 f0: 0.999999
[slipped] main-line share with unequal sites: 64.7 %
[slipped] vibronic origin shift: -4.83 meV
[slipped] London estimate of D: -0.60 meV
[slipped] J + D: -8.30 meV
\end{verbatim}
